# Thermodynamically consistent exponential-fitting fluxes for Fermi-Dirac statistics: a numerical check

```python
"""
Exponential-fitting electron fluxes for Fermi-Dirac statistics.

Result under test: on a mesh edge K->L the flux
    h*j = g [ B(p/g) F_L - B(-p/g) F_K ],   B(x) = x/(exp(x)-1),
vanishes at equilibrium only if g is the logarithmic average
    g = (eta_L - eta_K) / ln(F_L/F_K).
Endpoint or midpoint averages of g give spurious equilibrium currents.
The excess-chemical-potential flux B(Q) F_L - B(-Q) F_K is consistent too.

Symbols: eta = psi - phi (reduced chemical potential), psi = electrostatic
potential / Vt, phi = quasi-Fermi potential / Vt, F = n/Nc (normalized
Fermi-Dirac integral of order 1/2), g = F/F' (diffusion enhancement),
a = eta_L - eta_K, p = psi_L - psi_K, d = a - p = -(phi_L - phi_K),
Q = p - a + ln(F_L/F_K).  Current density J = q mu Vt Nc j.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

# ---------------------------------------------------------------- statistics
T_STEP = 0.08
T_GRID = T_STEP * np.arange(1, 101)          # energy/kT = t**2
T_WEIGHT = 4 / np.sqrt(np.pi) * T_STEP * T_GRID**2


def fermi(eta):
    """Return F and dF/deta; trapezoidal rule in t = sqrt(energy/kT)."""
    occ = expit(np.asarray(eta, float)[..., None] - T_GRID**2)
    return occ @ T_WEIGHT, (occ * (1 - occ)) @ T_WEIGHT


def enhancement(eta):
    value, slope = fermi(eta)
    return value / slope


def first_diff(fun, x, s=1e-3):
    return (fun(x + s) - fun(x - s)) / (2 * s)


def second_diff(fun, x, s=1e-2):
    return (fun(x + s) - 2 * fun(x) + fun(x - s)) / s**2


def bernoulli(x):
    x = np.asarray(x, float)
    tiny = np.abs(x) < 1e-10
    safe = np.where(tiny, 1.0, x)
    return np.where(tiny, 1 - x / 2, safe / np.expm1(safe))


def average_g(scheme, eta_k, eta_l):
    if scheme == "midpoint":
        return enhancement((eta_k + eta_l) / 2)
    endpoint = (enhancement(eta_k) + enhancement(eta_l)) / 2
    if scheme == "endpoint":
        return endpoint
    a = np.asarray(eta_l - eta_k)
    tiny = np.abs(a) < 1e-5                  # removable 0/0 of a/ln ratio
    log_ratio = np.log(fermi(eta_l)[0] / fermi(eta_k)[0])
    return np.where(tiny, endpoint, a / np.where(tiny, 1.0, log_ratio))


def edge_flux(scheme, eta_k, eta_l, p):
    """Dimensionless flux h*j of one scheme."""
    f_k, f_l = fermi(eta_k)[0], fermi(eta_l)[0]
    if scheme == "excess":
        q_eff = p - (eta_l - eta_k) + np.log(f_l / f_k)
        return bernoulli(q_eff) * f_l - bernoulli(-q_eff) * f_k
    g = average_g(scheme, eta_k, eta_l)
    return g * (bernoulli(p / g) * f_l - bernoulli(-p / g) * f_k)


def exact_flux(eta_k, eta_l, p):
    """Shooting solution of eta' = p + h*j/F(eta) on the unit interval."""
    d = eta_l - eta_k - p
    if d < 0:
        return -exact_flux(eta_l, eta_k, -p)

    def miss(flux):
        y, s = eta_k, 0.01

        def rhs(v):
            return p + flux / fermi(v)[0]
        for _ in range(100):
            k1 = rhs(y)
            k2 = rhs(y + s * k1 / 2)
            k3 = rhs(y + s * k2 / 2)
            k4 = rhs(y + s * k3)
            y = y + s * (k1 + 2 * k2 + 2 * k3 + k4) / 6
        return y - eta_l
    ends = sorted([float(fermi(eta_k)[0]), float(fermi(eta_l)[0])])
    return brentq(miss, 0.999 * ends[0] * d, 1.001 * ends[1] * d,
                  xtol=1e-14 * ends[1], rtol=1e-13)


# Fermi integral against its definition
for e in (-4.0, 0.0, 6.0):
    ref = 2 / np.sqrt(np.pi) * quad(
        lambda x: np.sqrt(x) * expit(e - x), 0, max(e, 0) + 40,
        epsabs=1e-13, epsrel=1e-11, limit=300)[0]
    assert abs(fermi(e)[0] / ref - 1) < 1e-8
    assert abs(first_diff(lambda x: fermi(x)[0], e) / fermi(e)[1] - 1) < 1e-5

# logarithmic average is the harmonic mean of g along eta
harmonic = 4.0 / quad(lambda x: 1 / enhancement(x), 1, 5)[0]
assert abs(average_g("log", 5.0, 1.0) / harmonic - 1) < 1e-9

# random edges: equilibrium, sign of the flux, closed form
rng = np.random.default_rng(1)
ek, el = rng.uniform(-6, 12, (2, 5000))
d_rand = rng.uniform(-3, 3, 5000)
p_rand = el - ek - d_rand
keep = np.abs(d_rand) > 1e-6
for scheme in ("log", "excess"):
    assert np.max(np.abs(edge_flux(scheme, ek, el, el - ek))) < 1e-10
    fl = edge_flux(scheme, ek, el, p_rand)
    assert np.all(fl[keep] * d_rand[keep] > 0)
wrong_sign = np.mean(edge_flux("endpoint", ek, el, p_rand) * d_rand < 0)
assert wrong_sign > 0
g_end = average_g("endpoint", ek, el)
fk, fL = fermi(ek)[0], fermi(el)[0]
closed = (np.sqrt(fk * fL) * p_rand
          * np.sinh((np.log(fL / fk) - p_rand / g_end) / 2)
          / np.sinh(p_rand / (2 * g_end)))
assert np.allclose(closed, edge_flux("endpoint", ek, el, p_rand),
                   rtol=1e-8, atol=1e-10)

# convexity of g fixes the sign of the endpoint scheme's spurious flux
assert np.all(second_diff(enhancement, np.linspace(-10, 12, 441)) > 0)
far = np.abs(el - ek) > 0.1
assert np.all((edge_flux("endpoint", ek, el, el - ek) * (el - ek))[far] > 0)

# leading spurious equilibrium flux for small steps
mid, a = 1.5, 0.1
g0, g1 = enhancement(mid), first_diff(enhancement, mid)
g2 = second_diff(enhancement, mid)
curv = second_diff(lambda x: enhancement(x)**2, mid)
lead_end = fermi(mid)[0] * a**3 * curv / (24 * g0**2)
lead_mid = fermi(mid)[0] * a**3 * (2 * g1**2 - g0 * g2) / (24 * g0**2)
num_end = edge_flux("endpoint", mid - a / 2, mid + a / 2, a)
num_mid = edge_flux("midpoint", mid - a / 2, mid + a / 2, a)
assert abs(num_end / lead_end - 1) < 0.02
assert abs(num_mid / lead_mid - 1) < 0.02

# leading error of the consistent fluxes against the exact two-point flux
mid, a = 1.0, 0.2
r0 = 1 / enhancement(mid)
r1 = first_diff(lambda x: 1 / enhancement(x), mid)
for d in (-0.15, 0.3):
    args = (mid - a / 2, mid + a / 2, a - d)
    exact = exact_flux(*args)
    term1, term2 = a**2 * r1 / 12, a * d * r0 * (1 - r0) / 12
    size = 0.03 * (abs(term1) + abs(term2))
    unit = fermi(mid)[0] * d
    assert abs((edge_flux("log", *args) - exact) / unit - term1) < size
    assert abs((edge_flux("excess", *args) - exact) / unit
               - term1 - term2) < size

# Boltzmann limit: every scheme reproduces the exact flux
exact = exact_flux(-12.0, -10.0, 1.0)
for scheme in ("log", "excess", "endpoint", "midpoint"):
    assert abs(edge_flux(scheme, -12.0, -10.0, 1.0) / exact - 1) < 1e-4

# ------------------------------------------------- GaAs high-low junction
q, kB, hbar, m0 = const.e, const.k, const.hbar, const.m_e
MASS, EPS_R, MU = 0.067, 12.9, 5000.0        # rough GaAs values; cm2/Vs
N_HIGH, N_LOW = 5e18, 2e16                   # donors, cm^-3
L_HIGH, L_LOW = 60.0, 240.0                  # nm


def material(temp):
    vt = kB * temp / q
    nc = 2 * (MASS * m0 * kB * temp / (2 * np.pi * hbar**2))**1.5 * 1e-6
    lam2 = EPS_R * const.epsilon_0 / 100 * vt / (q * nc) * 1e14   # nm^2
    return vt, nc, lam2


def neutral_eta(ratio):
    return brentq(lambda e: fermi(e)[0] - ratio, -20, 14, xtol=1e-13)


def equilibrium(h, temp=300.0):
    """Nonlinear Poisson equation with phi = 0; returns psi and doping/Nc."""
    vt, nc, lam2 = material(temp)
    size, face = round((L_HIGH + L_LOW) / h) + 1, round(L_HIGH / h)
    index = np.arange(size)
    high, low = N_HIGH / nc, N_LOW / nc
    doping = np.where(index < face, high, low)
    doping[face] = (high + low) / 2
    psi = np.where(index < face, neutral_eta(high), neutral_eta(low))
    c = lam2 / h**2
    lap = c * (2 * np.eye(size) - np.eye(size, k=1) - np.eye(size, k=-1))
    lap[0], lap[-1] = 0, 0
    for _ in range(100):
        dens, slope = fermi(psi)
        res = lap @ psi + dens - doping
        res[0] = res[-1] = 0
        jac = lap + np.diag(slope)
        jac[0, 0] = jac[-1, -1] = 1
        step = np.linalg.solve(jac, -res)
        psi = psi + step * min(1, 2 / max(np.max(np.abs(step)), 1e-30))
        if np.max(np.abs(step)) < 1e-10:
            return psi, doping
    raise AssertionError("equilibrium Poisson did not converge")


def device(scheme, h, bias=0.0, temp=300.0, start=None):
    """Coupled Poisson/continuity Newton; bias = phi(right) in V."""
    vt, nc, lam2 = material(temp)
    psi0, doping = equilibrium(h, temp)
    size, c = len(psi0), lam2 / h**2
    u = np.array([psi0, psi0]) if start is None else start.copy()
    rows = np.arange(size)

    def residual(v):
        psi, eta = v
        out = np.empty_like(v)
        flux = edge_flux(scheme, eta[:-1], eta[1:], np.diff(psi))
        out[0, 1:-1] = (c * (2 * psi[1:-1] - psi[2:] - psi[:-2])
                        + fermi(eta[1:-1])[0] - doping[1:-1])
        out[1, 1:-1] = np.diff(flux)
        out[0, 0], out[1, 0] = psi[0] - psi0[0], eta[0] - psi0[0]
        out[0, -1] = psi[-1] - psi0[-1] - bias / vt
        out[1, -1] = eta[-1] - psi0[-1]
        return out

    for _ in range(40):
        res = residual(u)
        jac = np.zeros((2 * size, 2 * size))
        for var in (0, 1):
            for colour in range(3):          # three-point stencil
                shift = np.zeros_like(u)
                shift[var, colour::3] = 1e-7
                change = (residual(u + shift) - res) / 1e-7
                cols = rows + (colour - rows + 1) % 3 - 1
                ok = (cols >= 0) & (cols < size)
                for eq in (0, 1):
                    jac[eq * size + rows[ok],
                        var * size + cols[ok]] = change[eq, ok]
        step = np.linalg.solve(jac, -res.ravel()).reshape(2, size)
        biggest = np.max(np.abs(step))
        u = u + step * min(1, 1 / max(biggest, 1e-30))
        if biggest < 1e-8:
            flux = edge_flux(scheme, u[1, :-1], u[1, 1:], np.diff(u[0]))
            return q * MU * vt * nc / (h * 1e-7) * flux[-1], u
    raise AssertionError("device Newton did not converge")


VT, NC, LAM2 = material(300.0)
eta_high, eta_low = neutral_eta(N_HIGH / NC), neutral_eta(N_LOW / NC)
print(f"thermal voltage at 300 K: {VT*1e3:.3f} mV")
print(f"GaAs inputs: mass {MASS} m0, eps_r {EPS_R}, mu {MU:.0f} cm2/Vs")
print(f"Nc: {NC:.3e} cm^-3")
print(f"donors: {N_HIGH:.1e} and {N_LOW:.1e} cm^-3")
print(f"layers: {L_HIGH:.0f} nm and {L_LOW:.0f} nm")
print(f"neutral eta: {eta_high:.3f} and {eta_low:.3f}")
print(f"g in layers: {enhancement(eta_high):.3f}, "
      f"{enhancement(eta_low):.3f}")
print(f"built-in step: {(eta_high-eta_low)*VT*1e3:.1f} mV")

# one worked edge
EK, EL, H_EDGE = 5.0, 1.0, 10.0
unit_j = q * MU * VT * NC / (H_EDGE * 1e-7)
log_ratio = np.log(fermi(EL)[0] / fermi(EK)[0])
print(f"edge: eta {EK:.0f} -> {EL:.0f}, h = {H_EDGE:.0f} nm")
print(f"edge F: {fermi(EK)[0]:.4f}, {fermi(EL)[0]:.4f}; "
      f"ln ratio {log_ratio:.4f}")
print(f"edge g at ends: {enhancement(EK):.4f}, {enhancement(EL):.4f}")
print(f"edge flux unit q mu Vt Nc/h: {unit_j:.3e} A/cm2")
for scheme in ("endpoint", "midpoint", "log"):
    print(f"edge g, {scheme}: {average_g(scheme, EK, EL):.4f}")
for scheme in ("endpoint", "midpoint", "log", "excess"):
    val = edge_flux(scheme, EK, EL, EL - EK)
    val = 0.0 if abs(val) < 1e-12 else val   # rounding level
    print(f"edge equilibrium h*j, {scheme}: {val:.5f} "
          f"= {val*unit_j:.3e} A/cm2")
edge_emf = (average_g("endpoint", EK, EL) * log_ratio - (EL - EK)) * VT
print(f"edge phantom voltage, endpoint: {edge_emf*1e3:.3f} mV")
exact = exact_flux(EK, EL, -3.5)
print(f"edge with d = -0.5, exact h*j: {exact:.5f}")
for scheme in ("endpoint", "midpoint", "log", "excess"):
    val = edge_flux(scheme, EK, EL, -3.5)
    print(f"  {scheme}: {val:.5f}, error {100*(val/exact-1):+.2f} %")
print(f"random edges with wrong sign, endpoint: {100*wrong_sign:.1f} %")

# zero-bias device current of the endpoint scheme on refined meshes
meshes = (10.0, 5.0, 2.5, 1.25, 0.625)
zero_bias = []
for h in meshes:
    current, state = device("endpoint", h)
    zero_bias.append(current)
    if h == 10.0:
        wrong_state = state
    print(f"zero-bias J, endpoint, h = {h} nm: {current:.4g} A/cm2")
order_ratio = zero_bias[-2] / zero_bias[-1]
assert 3.5 < order_ratio < 4.5

h_fine = meshes[-1]
psi_eq = equilibrium(h_fine)[0]
dens = fermi(psi_eq)[0] * NC
cells = (1 / dens[1:] + 1 / dens[:-1]) / 2 * h_fine * 1e-7 / (q * MU)
resistance = np.sum(cells)
centre = (psi_eq[1:] + psi_eq[:-1]) / 2
emf = VT * np.sum(np.diff(psi_eq)**3
                  * second_diff(lambda x: enhancement(x)**2, centre)
                  / (24 * enhancement(centre)**2))
predicted = emf / resistance
assert abs(zero_bias[-1] / predicted - 1) < 0.05
print(f"last refinement ratio: {order_ratio:.3f}")
print(f"resistance: {resistance:.3e} ohm cm2")
print(f"predicted J at h = {h_fine} nm: {predicted:.4g} A/cm2")

# consistent schemes started from the wrong state return to zero current
worst = 0.0
for scheme in ("log", "excess"):
    current, state = device(scheme, 10.0, start=wrong_state)
    worst = max(worst, abs(current))
    assert abs(current) < 1e-3
    assert np.max(np.abs(state[0] - state[1])) < 1e-7
print(f"zero-bias |J|, log and excess: below {max(worst, 1e-6):.0e} A/cm2")
print(f"zero-bias J, midpoint, 10 nm: {device('midpoint', 10.0)[0]:.4g} "
      "A/cm2")

v_line = zero_bias[0] * resistance
v_open = brentq(lambda v: device("endpoint", 10.0, v)[0], 0, 3 * v_line,
                xtol=1e-9)
power = device("endpoint", 10.0, v_open / 2)[0] * v_open / 2
assert power > 0
for scheme in ("log", "excess"):
    assert device(scheme, 10.0, v_open / 2)[0] * v_open / 2 < 0
print(f"open-circuit voltage, endpoint, 10 nm: {v_open*1e3:.4f} mV")
print(f"power delivered at half of it: {power:.3g} W/cm2")

BIAS = 5e-3
fine = [device(s, h_fine, BIAS)[0] for s in ("log", "excess")]
assert abs(fine[0] / fine[1] - 1) < 1e-3
print(f"J at 5 mV, log, {h_fine} nm: {fine[0]:.5g} A/cm2")
coarse = [device(s, 10.0, BIAS)[0] for s in ("log", "excess", "endpoint")]
print("J at 5 mV, 10 nm, log/excess/endpoint: "
      + ", ".join(f"{x:.5g}" for x in coarse) + " A/cm2")

# ------------------------------------------------ sizes of neglected effects
k_f = (3 * np.pi**2 * N_HIGH * 1e6)**(1 / 3)
exchange = q * k_f / (4 * np.pi**2 * const.epsilon_0 * EPS_R)
alpha = 0.64 * VT                            # rough 0.64 per eV
nonpar = 2 / np.sqrt(np.pi) * quad(
    lambda x: np.sqrt(x * (1 + alpha * x)) * (1 + 2 * alpha * x)
    * expit(eta_high - x), 0, 50, limit=200)[0] / fermi(eta_high)[0] - 1
n_l = NC * (0.56 / MASS)**1.5 * np.exp(eta_high - 0.29 / VT)
root = np.sqrt(dens)
bend = (root[2:] - 2 * root[1:-1] + root[:-2]) / (h_fine * 1e-9)**2
quantum = hbar**2 / (6 * MASS * m0 * q) * np.max(np.abs(bend / root[1:-1]))
field = np.max(np.abs(np.diff(psi_eq))) * VT / h_fine * 1e4
tau = MU * 1e-4 * MASS * m0 / q
path = tau * np.sqrt(8 * kB * 300 / (np.pi * MASS * m0)) * 1e9
v_r = np.sqrt(kB * 300 / (2 * np.pi * MASS * m0)) * 100
holes = NC * (0.5 / MASS)**1.5 * np.exp(-1.42 / VT - eta_low)
share = np.sum(cells[:round(L_HIGH / h_fine)]) / resistance
print(f"unscreened exchange shift at Fermi level, n+: {exchange*1e3:.1f} meV")
print(f"nonparabolic density gain at same eta, n+: {100*nonpar:.1f} %")
print(f"L-valley electrons, n+: {100*n_l/N_HIGH:.2f} % of donors")
print(f"largest density-gradient potential, finest mesh, Boltzmann prefactor (overestimate at this degeneracy): {quantum*1e3:.1f} meV")
print(f"peak field, finite difference on finest mesh: {field:.1f} kV/cm (breakdown roughly 400)")
print(f"mean free path: {path:.0f} nm; collector Debye length: "
      f"{np.sqrt(LAM2*NC/N_LOW):.1f} nm")
print(f"ballistic resistance, collector: {VT/(q*N_LOW*v_r):.2e} ohm cm2")
print(f"holes in collector: {holes:.0e} cm^-3")
print(f"n+ share of resistance: {100*share:.2f} %")
print(f"zero-bias J, endpoint, 10 nm, 400 K: "
      f"{device('endpoint', 10.0, temp=400.0)[0]:.4g} A/cm2")
print("no test failed")
```

Running it gives:

```
thermal voltage at 300 K: 25.852 mV
GaAs inputs: mass 0.067 m0, eps_r 12.9, mu 5000 cm2/Vs
Nc: 4.352e+17 cm^-3
donors: 5.0e+18 and 2.0e+16 cm^-3
layers: 60 nm and 240 nm
neutral eta: 6.016 and -3.064
g in layers: 4.207, 1.016
built-in step: 234.7 mV
edge: eta 5 -> 1, h = 10 nm
edge F: 8.8442, 1.5756; ln ratio -1.7251
edge g at ends: 3.5763, 1.5341
edge flux unit q mu Vt Nc/h: 9.013e+06 A/cm2
edge g, endpoint: 2.5552
edge g, midpoint: 2.4211
edge g, log: 2.3187
edge equilibrium h*j, endpoint: -1.37955 = -1.243e+07 A/cm2
edge equilibrium h*j, midpoint: -0.59034 = -5.321e+06 A/cm2
edge equilibrium h*j, log: 0.00000 = 0.000e+00 A/cm2
edge equilibrium h*j, excess: 0.00000 = 0.000e+00 A/cm2
edge phantom voltage, endpoint: -10.548 mV
edge with d = -0.5, exact h*j: -1.92669
  endpoint: -3.15504, error +63.75 %
  midpoint: -2.32646, error +20.75 %
  log: -1.70371, error -11.57 %
  excess: -1.77303, error -7.98 %
random edges with wrong sign, endpoint: 20.1 %
zero-bias J, endpoint, h = 10.0 nm: -7708 A/cm2
zero-bias J, endpoint, h = 5.0 nm: -2758 A/cm2
zero-bias J, endpoint, h = 2.5 nm: -814.3 A/cm2
zero-bias J, endpoint, h = 1.25 nm: -215.1 A/cm2
zero-bias J, endpoint, h = 0.625 nm: -54.61 A/cm2
last refinement ratio: 3.940
resistance: 1.180e-06 ohm cm2
predicted J at h = 0.625 nm: -54.64 A/cm2
zero-bias |J|, log and excess: below 1e-06 A/cm2
zero-bias J, midpoint, 10 nm: -1907 A/cm2
open-circuit voltage, endpoint, 10 nm: -8.9441 mV
power delivered at half of it: 17.2 W/cm2
J at 5 mV, log, 0.625 nm: -4242.8 A/cm2
J at 5 mV, 10 nm, log/excess/endpoint: -4296.5, -4296.5, -12038 A/cm2
unscreened exchange shift at Fermi level, n+: 18.8 meV
nonparabolic density gain at same eta, n+: 17.4 %
L-valley electrons, n+: 1.16 % of donors
largest density-gradient potential, finest mesh, Boltzmann prefactor (overestimate at this degeneracy): 4.7 meV
peak field, finite difference on finest mesh: 159.5 kV/cm (breakdown roughly 400)
mean free path: 79 nm; collector Debye length: 30.4 nm
ballistic resistance, collector: 7.76e-07 ohm cm2
holes in collector: 3e-04 cm^-3
n+ share of resistance: 0.13 %
zero-bias J, endpoint, 10 nm, 400 K: -7118 A/cm2
no test failed
```
